**Deep boron tail in silicon at seven degrees of tilt**

The program follows 10 keV boron ions through a silicon lattice and through a structureless control, which is the same lattice shifted at random before every step. Here \(E\) is the ion energy, \(p\) the impact parameter, \(U(r)\) the averaged potential of an atomic row, and \(\psi_c\) the critical angle of the [001] axis. It asserts that the row potential agrees with quadrature, that reflection from a discrete row is orderly at \(0.7\psi_c\) and fails at \(1.5\psi_c\), and that the scattering routine gives the Rutherford limit. It also asserts that the tilted crystal has more deep ions than the control, and the untilted crystal more than the tilted one, each by over three standard errors. For ions turned into the cone inside the crystal, it asserts that lattice order raises the deep share by over three standard errors when identical states are continued with and without it. The output gives \(\psi_c=4.97^\circ\), deep shares of 4.5% in the tilted crystal and 1.0% in the control, and a contribution of 1.3% of all implanted ions from lattice order after capture. The rest of the excess is not assigned to a cause: erasing lattice order inside the cone from the surface onwards changes the total deep share by less than its sampling error, and planar channelling is not excluded. Two runs keep one set of planes each and show no significant excess, but they shift the lattice at random within the planes, which also destroys most of the planar steering.

## Program and output

```python
"""Result under test: a 7 degree tilt keeps a 10 keV boron beam outside the
[001] critical cone of silicon, yet some ions are turned into that cone inside
the crystal, and the lattice then carries them deeper than a structureless
target would. They form a part of the deep tail. Two runs keep a set of planes but shuffle
the atoms within them, which also removes most of the planar steering.

Units: eV, nm, radians internally. Symbols:
  E ion energy; p impact parameter; U(r) potential of an atomic row averaged
  along its length; psi_c critical angle; u unit vector of ion direction;
  xi distance of an atom ahead of the ion, measured along u.
The structureless control uses the same lattice, shifted at random before
every step, so that only correlations between successive steps are lost.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import k0, k1

Z_ION, Z_ATOM = 5, 14
M_ION, M_ATOM = 11.0, 28.0
LATTICE = 0.54
ENERGY = 10000.0
TILT, TWIST = np.radians(7.0), np.radians(22.0)
FRICTION = 0.65          # electronic loss per length = FRICTION * sqrt(E)
THERMAL = 0.008          # rms displacement per axis
E_STOP = 50.0
P_MAX = 0.20
STEP = 0.15
CAPTURE = 10.0           # unbroken cone flight that counts as capture
COPIES = 4               # continuations of each captured ion per target

COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e9   # eV nm
BOHR = const.physical_constants["Bohr radius"][0] * 1e9
STRENGTH = Z_ION * Z_ATOM * COULOMB
SCREEN = 0.8854 * BOHR / (Z_ION**0.23 + Z_ATOM**0.23)
C = np.array([0.18175, 0.50986, 0.28022, 0.02817])
B = np.array([3.19980, 0.94229, 0.40290, 0.20162])
DENSITY = 8 / LATTICE**3
MASS_SHARE = M_ATOM / (M_ION + M_ATOM)
RECOIL = 4 * M_ION * M_ATOM / (M_ION + M_ATOM)**2

FCC = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
BASIS = LATTICE * np.vstack([FCC, FCC + 0.25])


def screening(x):
    return sum(c * np.exp(-b * x) for c, b in zip(C, B))


def pair_potential(distance):
    return STRENGTH / distance * screening(distance / SCREEN)


def pair_force(distance):
    x = distance / SCREEN
    slope = sum(c * b * np.exp(-b * x) for c, b in zip(C, B)) / SCREEN
    return STRENGTH / distance * (screening(x) / distance + slope)


# ---- averaged row potential and critical angle ----
def row_potential(r):
    """Return U, the outward force -U', and U''."""
    k = B / SCREEN
    pre = 2 * STRENGTH / LATTICE
    bessel0, bessel1 = k0(k * r), k1(k * r)
    return (pre * np.sum(C * bessel0), pre * np.sum(C * k * bessel1),
            pre * np.sum(C * k**2 * (bessel0 + bessel1 / (k * r))))


def critical_angle(energy):
    """Return psi_c, limiting closest distance, and transverse energy."""
    d = LATTICE
    r = brentq(lambda q: row_potential(q)[2] * d**2 / 8 - energy, 1e-4, 0.5)
    force = row_potential(r)[1]
    midway = r + force * d**2 / (8 * energy)
    transverse = force**2 * d**2 / (16 * energy) + row_potential(midway)[0]
    return np.sqrt(transverse / energy), r, transverse


for r_test in (0.03, 0.10):
    direct = 2 * quad(lambda z: pair_potential(np.hypot(r_test, z)), 0, 2,
                      limit=300, points=[0.05, 0.2, 0.6])[0] / LATTICE
    assert abs(direct / row_potential(r_test)[0] - 1) < 1e-5

psi_c, r_c, transverse_c = critical_angle(ENERGY)
assert psi_c < TILT
crossover = brentq(lambda e: critical_angle(e)[0] - TILT, 300.0, ENERGY)


def reflection_error(angle):
    """Newtonian flight at a row of fixed atoms, for 24 starting phases;
    largest relative departure from mirror reflection."""
    dt = 0.002                      # speed is 1, hence mass is 2E
    z = np.linspace(0, LATTICE, 24, endpoint=False)
    x = np.full(24, 0.20)
    vx, vz = np.full(24, -np.sin(angle)), np.full(24, np.cos(angle))
    images = LATTICE * np.array([[-1], [0], [1]])

    def acceleration():
        dz = z - LATTICE * np.rint(z / LATTICE) + images
        dist = np.hypot(x, dz)
        f = pair_force(dist) / (dist * 2 * ENERGY)
        return (f * x).sum(axis=0), (f * dz).sum(axis=0)

    ax, az = acceleration()
    for _ in range(int(2.6 * 0.20 / angle / dt)):
        vx, vz = vx + ax * dt / 2, vz + az * dt / 2
        x, z = x + vx * dt, z + vz * dt
        ax, az = acceleration()
        vx, vz = vx + ax * dt / 2, vz + az * dt / 2
    return np.max(np.abs(np.arctan2(vx, vz) / angle - 1))


error_below = reflection_error(0.7 * psi_c)
error_above = reflection_error(1.5 * psi_c)
assert error_below < 0.2 and error_above > 0.5

# ---- two-body scattering ----
GL_X, GL_W = np.polynomial.legendre.leggauss(48)
ALPHA, WEIGHT = (GL_X + 1) * np.pi / 4, GL_W * np.pi / 4


def scattering_angle(eps, b, screen=screening):
    """Centre-of-mass angle; eps = E_cm*SCREEN/STRENGTH, b = p/SCREEN."""
    eps, b = np.broadcast_arrays(np.asarray(eps, float), np.asarray(b, float))
    high = 0.5 / eps + np.sqrt(0.25 / eps**2 + b**2)
    low = np.zeros_like(high)
    for _ in range(60):
        mid = (low + high) / 2
        inside = mid**2 - mid * screen(mid) / eps - b**2 < 0
        low, high = np.where(inside, mid, low), np.where(inside, high, mid)
    x0, e, bb = high[..., None], eps[..., None], b[..., None]
    s = np.sin(ALPHA)
    g = 1 - screen(x0 / s) * s / (x0 * e) - (bb * s / x0)**2
    return 2 * np.sum(WEIGHT * (1 - bb / x0 * np.cos(ALPHA) / np.sqrt(g)),
                      axis=-1)


b_test = np.array([0.3, 2.0, 10.0])
bare = scattering_angle(0.5, b_test, lambda x: np.ones_like(x))
assert np.allclose(bare, 2 * np.arctan(1 / b_test), rtol=1e-5)

EPS_PER_EV = MASS_SHARE * SCREEN / STRENGTH
LOG_E = np.linspace(np.log(0.8 * E_STOP), np.log(1.05 * ENERGY), 100)
ROOT_P = np.linspace(0, np.sqrt(0.26), 140)
TABLE = np.log(np.maximum(scattering_angle(
    EPS_PER_EV * np.exp(LOG_E)[:, None], ROOT_P[None, :]**2 / SCREEN), 1e-9))


def table_angle(energy, p):
    fx = (np.log(energy) - LOG_E[0]) / (LOG_E[1] - LOG_E[0])
    fy = np.sqrt(p) / ROOT_P[1]
    i = np.clip(fx.astype(int), 0, len(LOG_E) - 2)
    j = np.clip(fy.astype(int), 0, len(ROOT_P) - 2)
    fx, fy = fx - i, fy - j
    return np.exp((1 - fx) * ((1 - fy) * TABLE[i, j] + fy * TABLE[i, j + 1])
                  + fx * ((1 - fy) * TABLE[i + 1, j] + fy * TABLE[i + 1, j + 1]))


e_test = np.array([90.0, 700.0, 4000.0, 9500.0])
p_test = np.array([0.11, 0.013, 0.052, 0.17])
assert np.allclose(table_angle(e_test, p_test), scattering_angle(
    EPS_PER_EV * e_test, p_test / SCREEN), rtol=0.01)


def velocity_change(theta, along, toward):
    """Change of ion velocity divided by its speed before the collision."""
    return MASS_SHARE * ((np.cos(theta) - 1)[:, None] * along
                         - np.sin(theta)[:, None] * toward)


# Recoil momentum gives the atom's energy; compare with the angle formula.
th = np.array([0.2, 1.1, 2.7])
ex, ez = np.array([[1.0, 0, 0]]), np.array([[0, 0, 1.0]])
dv = velocity_change(th, ez, ex)
atom_energy = M_ION / M_ATOM * np.sum(dv**2, axis=1)
ion_energy = np.sum((ez + dv)**2, axis=1)
assert np.allclose(atom_energy, RECOIL * np.sin(th / 2)**2)
assert np.allclose(atom_energy + ion_energy, 1)


# ---- flight through the lattice ----
def encounters(site, u, radius, step):
    """Atoms in a cylinder of length step centred on each ion."""
    rel = BASIS.T[:, None, :] - site.T[:, :, None]
    rel -= LATTICE * np.rint(rel / LATTICE)
    x, y, z = rel
    xi = x * u[:, 0, None] + y * u[:, 1, None] + z * u[:, 2, None]
    off2 = x * x + y * y + z * z - xi * xi
    ion, atom = np.nonzero((xi >= -step / 2) & (xi < step / 2)
                           & (off2 < radius**2))
    return ion, np.ascontiguousarray(rel[:, ion, atom].T), xi[ion, atom]


def beam(n, tilt):
    return np.tile([np.sin(tilt) * np.cos(TWIST),
                    np.sin(tilt) * np.sin(TWIST), np.cos(tilt)], (n, 1))


def add_up(ion, vectors, n):
    return np.stack([np.bincount(ion, vectors[:, j], n) for j in range(3)], 1)


CRYSTAL, STRUCTURELESS = 2.0, -2.0
ALL_SHIFTS = np.eye(3)
PLANE_110 = np.array([[1.0, 1, 0], [0, 0, 1]])    # (1-10) planes stay, atoms in them shuffled
PLANE_010 = np.array([[1.0, 0, 0], [0, 0, 1]])    # (010) planes stay, atoms in them shuffled


def surface_start(n, tilt, rng):
    pos = LATTICE * rng.random((n, 3))
    pos[:, 2] = 0
    return pos, beam(n, tilt), np.full(n, ENERGY)


def implant(n_ions, tilt, erase_above, seed, step=STEP, shifts=ALL_SHIFTS,
            start=None):
    """The lattice is shifted at random along the rows of shifts while
    cos(angle to [001]) > erase_above. Return, for every ion, final depth
    (negative if reflected), longest unbroken flight inside the critical cone
    and its starting depth; and the states of ions at the time of capture."""
    rng = np.random.default_rng(seed)
    pos, u, energy = start or surface_start(n_ions, tilt, rng)
    n_ions = len(energy)
    label = np.arange(n_ions)
    # columns: current flight, its start, longest flight, its start
    flight = np.zeros((n_ions, 4))
    result = np.zeros((n_ions, 3))
    held = np.zeros(n_ions, bool)
    states = []
    while len(label):
        n = len(label)
        site, erased = pos, u[:, 2] > erase_above
        if erased.any():
            site = pos.copy()
            site[erased] += LATTICE * rng.random(
                (erased.sum(), len(shifts))) @ shifts
        ion, rel, xi = encounters(site, u, P_MAX, step)
        along = u[ion]
        off = rel + rng.normal(0, THERMAL, rel.shape)
        off -= np.sum(off * along, axis=1)[:, None] * along
        p = np.sqrt(np.sum(off**2, axis=1)) + 1e-12
        theta = table_angle(energy[ion], p)
        kick = velocity_change(theta, along, off / p[:, None])
        loss = RECOIL * energy[ion] * np.sin(theta / 2)**2
        energy = (energy - np.bincount(ion, loss, n)
                  - FRICTION * np.sqrt(energy) * step)
        u = u + add_up(ion, kick, n)
        u /= np.sqrt(np.sum(u**2, axis=1))[:, None]
        # outgoing path starts at the atom's position along the old path
        pos = pos - add_up(ion, xi[:, None] * kick, n) + step * u

        in_cone = u[:, 2] > np.cos(psi_c)
        fresh = in_cone & (flight[:, 0] == 0)
        flight[fresh, 1] = pos[fresh, 2]
        flight[:, 0] = np.where(in_cone, flight[:, 0] + step, 0)
        longer = flight[:, 0] > flight[:, 2]
        flight[longer, 2:] = flight[longer, :2]

        alive = (energy > E_STOP) & (pos[:, 2] >= 0)
        new = alive & (flight[:, 0] >= CAPTURE) & ~held[label]
        if new.any():
            held[label[new]] = True
            states.append(np.column_stack([pos[new], u[new], energy[new]]))
        if not alive.all():
            done = ~alive
            result[label[done], 0] = pos[done, 2]
            result[label[done], 1:] = flight[done, 2:]
            pos, u, energy = pos[alive], u[alive], energy[alive]
            label, flight = label[alive], flight[alive]
    return result, np.vstack(states) if states else np.zeros((0, 7))


# ---- how often is a turn, in any direction, as large as the gap to the cone? ----
def lab_turn(p):
    theta = float(scattering_angle(EPS_PER_EV * ENERGY, p / SCREEN))
    return np.arctan2(np.sin(theta), M_ION / M_ATOM + np.cos(theta))


needed_turn = TILT - psi_c
p_turn = brentq(lambda p: lab_turn(p) - needed_turn, 0.005, 0.25)
mean_distance = 1 / (DENSITY * np.pi * p_turn**2)
n_lines = 100000
starts = LATTICE * np.random.default_rng(5).random((n_lines, 3))
found = len(encounters(starts, beam(n_lines, TILT), p_turn, STEP)[0])
counted_distance = n_lines * STEP / found
assert abs(counted_distance / mean_distance - 1) < 0.06

# ---- implants ----
N_MAIN = 3000
raw_control, caught_control = implant(N_MAIN, TILT, STRUCTURELESS, 11)
raw_tilted, caught = implant(N_MAIN, TILT, CRYSTAL, 12)
raw_blocked = implant(N_MAIN, TILT, np.cos(psi_c), 13)[0]
raw_untilted = implant(1000, 0.0, CRYSTAL, 14)[0]
raw_fine = implant(1500, TILT, CRYSTAL, 15, STEP / 2)[0]
raw_p110 = implant(1500, TILT, STRUCTURELESS, 16, shifts=PLANE_110)[0]
raw_p010 = implant(1500, TILT, STRUCTURELESS, 17, shifts=PLANE_010)[0]


def stopped(raw):
    return raw[raw[:, 0] >= 0]


control, tilted, blocked = map(stopped, (raw_control, raw_tilted, raw_blocked))
untilted, fine = stopped(raw_untilted), stopped(raw_fine)
p110, p010 = stopped(raw_p110), stopped(raw_p010)
mark = np.quantile(control[:, 0], 0.99)


def share(run, depth):
    return np.mean(run[:, 0] > depth)


def excess(first, second):
    """Difference of deep shares in units of its sampling error,
    with the deep mark taken as exact."""
    a, b = share(first, mark), share(second, mark)
    return (a - b) / np.sqrt(a * (1 - a) / len(first) + b * (1 - b) / len(second))


# ---- same captured ions, continued with and without lattice memory ----
def continue_captured(erase_above, seed):
    """Share of deep stops among the copies of each captured ion."""
    many = np.repeat(caught, COPIES, axis=0)
    start = (many[:, :3].copy(), many[:, 3:6].copy(), many[:, 6].copy())
    depth = implant(0, TILT, erase_above, seed, start=start)[0][:, 0]
    return np.mean((depth > mark).reshape(-1, COPIES), axis=1)


assert len(caught) > 20
with_lattice = continue_captured(CRYSTAL, 21)
without_lattice = continue_captured(STRUCTURELESS, 22)
gain = with_lattice - without_lattice
gain_error = np.std(gain, ddof=1) / np.sqrt(len(gain))
contribution = np.mean(gain) * len(caught) / N_MAIN

deep = tilted[tilted[:, 0] > mark]
deep_control = control[control[:, 0] > mark]
LONG = 20.0
long_deep = np.mean(deep[:, 1] >= LONG)
long_control = np.mean(deep_control[:, 1] >= LONG)
captured = deep[deep[:, 1] >= LONG]
angle_110 = np.arcsin(np.sin(TILT) * np.sin(np.pi / 4 - TWIST))
angle_010 = np.arcsin(np.sin(TILT) * np.sin(TWIST))

print(f"boron energy: {ENERGY/1000:.1f} keV; tilt {np.degrees(TILT):.1f} deg; "
      f"twist {np.degrees(TWIST):.1f} deg")
print(f"lattice constant: {LATTICE:.2f} nm; density {DENSITY:.2f} atoms/nm^3")
print(f"screening length: {SCREEN:.5f} nm")
print(f"friction coefficient: {FRICTION:.2f} sqrt(eV)/nm")
print(f"thermal rms displacement per axis: {THERMAL:.3f} nm")
print(f"row potential at 0.03 / 0.10 nm: {row_potential(0.03)[0]:.2f} / "
      f"{row_potential(0.10)[0]:.2f} eV")
print(f"limiting closest distance r_c: {r_c:.4f} nm")
print(f"critical transverse energy: {transverse_c:.1f} eV")
print(f"transverse energy of tilted beam: {ENERGY*np.sin(TILT)**2:.1f} eV")
print(f"critical angle: {np.degrees(psi_c):.2f} deg")
print(f"energy where isolated-row critical angle equals tilt: {crossover/1000:.2f} keV")
print(f"largest reflection error at 0.7 psi_c: {100*error_below:.2f} %")
print(f"largest reflection error at 1.5 psi_c: {100*error_above:.0f} %")
print(f"smallest turn into cone: {np.degrees(needed_turn):.2f} deg")
print(f"impact parameter for that turn: {p_turn:.4f} nm")
print(f"mean distance between turns this large, any direction, formula: {mean_distance:.2f} nm")
print(f"same distance, lattice count: {counted_distance:.2f} nm")
print(f"beam angle to (1-10) / (010) planes: {np.degrees(angle_110):.2f} / "
      f"{np.degrees(angle_010):.2f} deg")
print(f"deep mark (1 % of stopped control ions pass it): {mark:.1f} nm")
for name, run, raw in (("structureless, tilted", control, raw_control),
                       ("crystal, tilted", tilted, raw_tilted),
                       ("crystal, tilted, cone erased", blocked, raw_blocked),
                       ("crystal, untilted", untilted, raw_untilted),
                       ("crystal, tilted, half step", fine, raw_fine),
                       ("shuffled (1-10) planes, tilted", p110, raw_p110),
                       ("shuffled (010) planes, tilted", p010, raw_p010)):
    q = np.quantile(run[:, 0], [0.5, 0.9, 0.99])
    print(f"{name}: {len(run)} of {len(raw)} ions stopped inside")
    print(f"  depth quantiles 50/90/99 %: {q[0]:.1f} / {q[1]:.1f} / {q[2]:.1f} nm")
    print(f"  share beyond 1 / 1.5 / 2 deep marks: {100*share(run, mark):.2f} / "
          f"{100*share(run, 1.5*mark):.2f} / {100*share(run, 2*mark):.2f} %")
print(f"tilted crystal over control: {excess(tilted, control):.1f} std errors")
print(f"tilted crystal over cone erased: {excess(tilted, blocked):.1f} std errors")
print(f"untilted over tilted crystal: {excess(untilted, tilted):.1f} std errors")
print(f"half step minus full step: {excess(fine, tilted):.1f} std errors")
print(f"shuffled (1-10) planes over control: {excess(p110, control):.1f} std errors")
print(f"shuffled (010) planes over control: {excess(p010, control):.1f} std errors")
print(f"ions captured for {CAPTURE:.0f} nm, crystal / control: {len(caught)} / "
      f"{len(caught_control)} of {N_MAIN}")
print(f"captured, continued in crystal: {100*np.mean(with_lattice):.1f} % deep")
print(f"same ions, structureless: {100*np.mean(without_lattice):.1f} % deep")
print(f"paired gain: {100*np.mean(gain):.1f} +- {100*gain_error:.1f} points")
print(f"gain as share of all implanted ions: {100*contribution:.2f} %")
print(f"deep ions with {LONG:.0f} nm unbroken cone flight, crystal / control: "
      f"{100*long_deep:.1f} / {100*long_control:.1f} %")
if len(captured):
    print(f"median start depth / length of those flights: "
          f"{np.median(captured[:, 2]):.1f} / {np.median(captured[:, 1]):.1f} nm")

assert excess(tilted, control) > 3
assert np.mean(gain) > 3 * gain_error
assert excess(untilted, tilted) > 3
assert abs(excess(fine, tilted)) < 4
assert long_deep > long_control
print("success")
```

It prints:

```
boron energy: 10.0 keV; tilt 7.0 deg; twist 22.0 deg
lattice constant: 0.54 nm; density 50.81 atoms/nm^3
screening length: 0.01427 nm
friction coefficient: 0.65 sqrt(eV)/nm
thermal rms displacement per axis: 0.008 nm
row potential at 0.03 / 0.10 nm: 88.53 / 7.11 eV
limiting closest distance r_c: 0.0308 nm
critical transverse energy: 75.2 eV
transverse energy of tilted beam: 148.5 eV
critical angle: 4.97 deg
energy where isolated-row critical angle equals tilt: 1.55 keV
largest reflection error at 0.7 psi_c: 1.05 %
largest reflection error at 1.5 psi_c: 1413 %
smallest turn into cone: 2.03 deg
impact parameter for that turn: 0.0513 nm
mean distance between turns this large, any direction, formula: 2.38 nm
same distance, lattice count: 2.36 nm
beam angle to (1-10) / (010) planes: 2.73 / 2.62 deg
deep mark (1 % of stopped control ions pass it): 96.9 nm
structureless, tilted: 2871 of 3000 ions stopped inside
  depth quantiles 50/90/99 %: 44.7 / 73.5 / 96.9 nm
  share beyond 1 / 1.5 / 2 deep marks: 1.01 / 0.00 / 0.00 %
crystal, tilted: 2882 of 3000 ions stopped inside
  depth quantiles 50/90/99 %: 42.6 / 81.1 / 127.5 nm
  share beyond 1 / 1.5 / 2 deep marks: 4.51 / 0.45 / 0.03 %
crystal, tilted, cone erased: 2879 of 3000 ions stopped inside
  depth quantiles 50/90/99 %: 44.7 / 82.8 / 125.3 nm
  share beyond 1 / 1.5 / 2 deep marks: 4.72 / 0.17 / 0.00 %
crystal, untilted: 996 of 1000 ions stopped inside
  depth quantiles 50/90/99 %: 124.6 / 190.5 / 219.4 nm
  share beyond 1 / 1.5 / 2 deep marks: 66.37 / 36.24 / 9.04 %
crystal, tilted, half step: 1443 of 1500 ions stopped inside
  depth quantiles 50/90/99 %: 44.8 / 84.0 / 133.1 nm
  share beyond 1 / 1.5 / 2 deep marks: 5.27 / 0.49 / 0.00 %
shuffled (1-10) planes, tilted: 1456 of 1500 ions stopped inside
  depth quantiles 50/90/99 %: 46.3 / 76.5 / 98.2 nm
  share beyond 1 / 1.5 / 2 deep marks: 1.24 / 0.00 / 0.00 %
shuffled (010) planes, tilted: 1452 of 1500 ions stopped inside
  depth quantiles 50/90/99 %: 44.5 / 75.2 / 97.6 nm
  share beyond 1 / 1.5 / 2 deep marks: 1.17 / 0.00 / 0.00 %
tilted crystal over control: 8.2 std errors
tilted crystal over cone erased: -0.4 std errors
untilted over tilted crystal: 40.0 std errors
half step minus full step: 1.1 std errors
shuffled (1-10) planes over control: 0.7 std errors
shuffled (010) planes over control: 0.5 std errors
ions captured for 10 nm, crystal / control: 127 / 40 of 3000
captured, continued in crystal: 34.4 % deep
same ions, structureless: 3.7 % deep
paired gain: 30.7 +- 2.5 points
gain as share of all implanted ions: 1.30 %
deep ions with 20 nm unbroken cone flight, crystal / control: 29.2 / 0.0 %
median start depth / length of those flights: 13.2 / 65.1 nm
success
```
